# The Corbino thin-film transistor: its geometry factor and where it fails, part 2

An n-channel thin-film transistor has concentric circular source and drain contacts of radii $r_i < r_o$, with $L = r_o - r_i$. The source is at potential zero and the drain at $V_D$; $V(r)$ is the channel potential at radius $r$. "Outer drain" means that the drain is the outer contact. The overdrive is $U = V_G - V_T$ (gate minus threshold voltage), $\mu$ the mobility, $C$ the gate capacitance per area, $e$ the elementary charge and $I$ the magnitude of the drain current. Equations hold in any consistent units; atomic units mean $\hbar = e = m_e = 4 \pi \varepsilon_0 = 1$.

The gradual-channel approximation gives the mobile sheet charge $-|Q|$ and the sheet conductance $G$:

$$
|Q| = C \, (U - V) , \qquad G(V) = \mu C \, (U - V) .
$$

Current conservation reads

$$
I = 2 \pi r \, G(V) \left| \frac{dV}{dr} \right| .
$$

A strip of width $W$ and length $L$ obeys $I L / W = \int_0^{V_D} G \, dV$. If $G$ depends on $V$ alone, the ring replaces $W/L$ by $S = 2\pi / \ln (r_o / r_i)$, whichever contact is the drain:

$$
I = S \int_0^{V_D} G(V) \, dV .
$$

At small $V_D$, $I = S \mu C U V_D$. At pinch-off, $V_D = U$ and $I_p = S \mu C U^2 / 2$; the ideal model holds this current at higher $V_D$.

The density-dependent mobility

$$
\mu(V) = \mu_0 \left( 1 - \frac{V}{U} \right)^{\gamma} ,
$$

with $\mu_0$ the mobility at the source, leaves $S$ unchanged and multiplies $I_p$ by $2 / (2 + \gamma)$. In saturation, diffusion adds 0.52 % to the drift current (0.60 % with degeneracy).

The example has $r_i = 20$ µm, $r_o = 40$ µm, $S = 9.0647$, $\mu = 10$ cm²/Vs, $V_T = 1$ V, $U = 10$ V and a 100 nm insulator of relative permittivity 3.9, so $C = 0.03453$ µF/cm². The current is 117.4 µA at $V_D = 5$ V, and $I_p = 156.5$ µA. Using the circumference at the mean radius as the width overestimates the current by 3.97 %.

Each effect is sized separately, with the other parameters held fixed.

### First failure: a mobility that depends on the field

Suppose the mobility falls with the in-plane field $E = |dV/dr|$ as $\mu / (1 + E / E_c)$. The local conductance now depends on $V$ and on $E$. Conservation reads

$$
I = 2 \pi r \, G(V) \, \frac{E}{1 + E / E_c} .
$$

Multiply by $(1 + E/E_c)/r$ and integrate over the ring, using $E \, dr = dV$ along the path from source to drain:

$$
I \left( \ln \frac{r_o}{r_i} + \frac{1}{E_c} \int_0^{V_D} \frac{dV}{r} \right) = 2 \pi \int_0^{V_D} G \, dV .
$$

The remaining integral depends on where in the ring the voltage drops, and so on which contact is the drain. For a strip the corresponding equation is $I (L + V_D / E_c) = W \int G \, dV$. Replacing $W/L$ by $S$ in it would give

$$
I = \frac{S \int_0^{V_D} G \, dV}{1 + V_D / (L E_c)} .
$$

The two expressions agree if $\int dV / r = V_D \ln (r_o/r_i) / L$. This is the case for a uniform field, since then $dV = (V_D / L) \, dr$. In general they differ.

To make the effect visible I choose $E_c = 1$ V/µm, an illustrative value and not a property of the oxide. At $V_D = 5$ V the replaced straight law gives $117.38 / 1.25 = 93.9$ µA. Numerical integration of the conservation equation gives 93.9 µA with an outer drain and 92.0 µA with an inner drain.

That the outer drain matches the replaced law to the digits shown belongs to this drain voltage; at 1, 3 and 7 V it departs from the law by a few tenths of a per cent, below it at the lower voltages and above it at 7 V. Solving the conservation equation for the field gives $1/E = 2 \pi r G / I - 1/E_c$, so $E$ is governed by the product $r (U - V)$. With an outer drain this is $20 \times 10 = 200$ V µm at the source and $40 \times 5 = 200$ V µm at the drain. The growing circumference offsets the thinning charge, and the field is the same at both ends, dipping by about 13 % between them. With an inner drain the product falls from $40 \times 10 = 400$ to $20 \times 5 = 100$ V µm. The field is then concentrated at the small radius, where $1/r$ is large, and the current is lower. As $E_c \to \infty$ the difference disappears.

### Second failure: contact resistance

Let each contact have a resistance inversely proportional to its circumference, with a product of resistance and width of 10 Ω cm, a rough value. This assumes that the current enters the contact within a distance small compared with its radius. The inner contact then contributes

$$
R_{in} = \frac{10 \ \Omega \, \text{cm}}{2 \pi \times 20 \times 10^{-4} \ \text{cm}} = 796 \ \Omega ,
$$

and the outer one half of that, 398 Ω. These resistances scale with $1/r_i$ and $1/r_o$, not with $\ln (r_o / r_i)$, so no single geometry factor describes the whole device.

At small $V_D$ the channel resistance is $1/(S \mu C U) = 31.9$ kΩ. The contacts add 1.19 kΩ, and the current falls by $1.19 / (31.9 + 1.19) = 3.6$ %.

In saturation the source contact matters because its voltage drop reduces the overdrive:

$$
I = \frac{S \mu C}{2} (U - I R_{source})^2 .
$$

For a small drop, expanding the square gives a relative loss of $2 I_p R_{source} / U = S \mu C U R_{source}$, the ratio of the source contact resistance to the small-signal channel resistance. With the drain outside, the source is the inner contact and this estimate is $796 / 31947 = 2.5$ %; the full equation gives 2.4 %. With the drain inside, the loss is 1.2 %. The drain contact does not enter at this level, as long as enough voltage remains to keep the channel pinched off.

### Third failure: the channel beyond pinch-off

For $V_D > U$ the gradual approximation breaks down near the drain. The missing piece is the field along the film. Apply Gauss's law to a small column of film of thickness $t_s$ and permittivity $\varepsilon_s$, taking the potential as uniform over the thickness and ignoring flux through the face away from the gate. Per unit area, the outflow of electric displacement through the sides is $- \varepsilon_s t_s \nabla^2 V$, and through the gate face it is $C (V - U)$. Together they equal the enclosed mobile charge $-|Q|$, so

$$
|Q| = C (U - V) + \varepsilon_s t_s \nabla^2 V .
$$

Current conservation gives $|Q| = I / (2 \pi r \mu |V'|)$, where the prime denotes the derivative along the radius. Dividing by $C$ and rearranging,

$$
\lambda^2 \nabla^2 V = \frac{k}{|V'|} + V - U , \qquad k = \frac{I}{2 \pi r \mu C} , \qquad \lambda^2 = \frac{\varepsilon_s t_s}{C} = \frac{\varepsilon_s}{\varepsilon_{ox}} t_s d ,
$$

with $\varepsilon_{ox}$ and $d$ the permittivity and thickness of the insulator. For a 30 nm film of relative permittivity 10,

$$
\lambda = \sqrt{(10/3.9) \times 30 \times 100} \ \text{nm} = 88 \ \text{nm} .
$$

This is slightly less than the insulator thickness, whereas the gate flux $C (V - U)$ assumes a nearly vertical field in the insulator, which requires $\lambda \gg d$. Near the drain the equation therefore gives the scale of the pinched zone and of the current rise, not their exact values for this film. Laplace's equation in the two layers, with no flux through the far face, gives a length of about 107 nm instead, which would raise the current rises found below by roughly a fifth.

The equation also shows where the gradual law holds. Dropping the left side gives $|V'| = k / (U - V)$. Since $r k$ is constant, the neglected Laplacian evaluated on this solution is

$$
\nabla^2 V = \frac{1}{r} \frac{d}{dr} \left( \frac{r k}{U - V} \right) = \frac{k V'}{(U - V)^2} = \frac{k^2}{(U - V)^3}
$$

for an outer drain. For an inner drain $V' < 0$ and $r V' = - r k / (U - V)$; the two signs cancel and the result is the same. The left side is negligible if $\lambda^2 k^2 / (U - V)^3 \ll U - V$, that is, if

$$
U - V \gg \sqrt{k \lambda} .
$$

At pinch-off current $k = U^2 / [2 r \ln (r_o / r_i)]$. At the outer drain this is $100 / (2 \times 40 \times 0.693) = 1.80$ V²/µm, and $\sqrt{k \lambda} = 0.40$ V. At an inner drain $k$ is twice as large and $\sqrt{k\lambda} = 0.56$ V. The gradual law fails in the last few tenths of a volt before pinch-off and beyond.

Close to the drain, $r$ and $k$ are nearly constant because $\lambda \ll r$. Let $x$ run toward the drain, and set $x = \lambda \xi$ and $V - U = s \sqrt{k \lambda}$. All parameters then cancel:

$$
\frac{d^2 s}{d\xi^2} = \frac{1}{ds/d\xi} + s .
$$

Far upstream the second derivative is negligible and $s \, ds/d\xi = -1$, so $s = - \sqrt{-2 \xi}$, with $\xi = 0$ at the point where the gradual law would place pinch-off. Integrating numerically from this branch until $s = (V_D - U)/\sqrt{k \lambda}$ gives the distance $\Delta L$ from that point to the drain. At $V_D = 15$ V it is 307 nm for an outer drain and 278 nm for an inner drain. The dependence on $k$ is weak because for large $s$ the equation is close to $s'' = s$, whose growing solution multiplies by $e$ over each length $\lambda$.

The gradual law, continued to $V = U$, now reaches that value at a distance $\Delta L$ from the drain contact. In the full equation the potential at this point is still a few tenths of a volt below $U$, but the current is set by the gradual law upstream, so this extrapolated end point is the one that counts. The logarithm changes accordingly:

$$
\ln \frac{r_o}{r_i} \to \ln \frac{r_o - \Delta L}{r_i} \ \ \text{(outer drain)} , \qquad \ln \frac{r_o}{r_i} \to \ln \frac{r_o}{r_i + \Delta L} \ \ \text{(inner drain)} .
$$

For $\Delta L$ small compared with the drain radius $r_d$, both logarithms shrink by $\Delta L / r_d$, and the current rises by the fraction

$$
\frac{\delta I}{I_p} \approx \frac{\Delta L}{r_d \ln (r_o / r_i)} .
$$

For the outer drain this is $0.307 / (40 \times 0.693) = 1.1$ %, and for the inner drain $0.278 / (20 \times 0.693) = 2.0$ %. As a test, the equation with $\lambda^2 \nabla^2 V$ was solved across the whole ring, with its true radial dependence. The rises were 1.13 % and 2.02 %, against 1.12 % and 2.03 % from the shortened logarithms. In this model, at equal radii, overdrive and drain voltage, the outer drain gives the flatter saturation. The field at the drain contact reaches about 0.6 MV/cm at 15 V, so the constant mobility is a further idealization in the pinched zone. Contact resistance lowers the saturation current, and by more with the outer drain, since the source is then the small contact. In this example both effects leave the outer drain with the smaller current.

### Heat and the gate insulator

At $V_D = 15$ V the ring dissipates $156.5 \ \text{µA} \times 15 \ \text{V} = 2.35$ mW. For the scale of the heating, spread a power $P$ over a disc of radius $a = r_o$ on thick glass of thermal conductivity $\kappa_g$, with the density $P / (2 \pi a \sqrt{a^2 - \rho^2})$ at distance $\rho$ from the centre. A point source $p$ on the insulated surface of a half-space warms a point at distance $\rho$ by $p / (2 \pi \kappa_g \rho)$, because its heat crosses a hemisphere of area $2 \pi \rho^2$. The centre of the disc therefore warms by

$$
\Delta T = \int_0^a \frac{P}{2 \pi a \sqrt{a^2 - \rho^2}} \, \frac{2 \pi \rho \, d\rho}{2 \pi \kappa_g \rho} = \frac{P}{2 \pi \kappa_g a} \cdot \frac{\pi}{2} = \frac{P}{4 \kappa_g a} .
$$

With $\kappa_g = 1$ W/mK this is about 15 K. The true heat pattern is a ring, so the number is a scale and not a prediction. If the mobility is thermally activated with an energy of 0.02 eV, it rises by about 4 %. Uneven heating would also make $\mu$ depend on the radius. The variables still separate, since the conservation equation can be divided by $\mu(r)$, but $\ln (r_o / r_i) / \mu$ is then replaced by $\int_{r_i}^{r_o} dr / [r \mu(r)]$, and $S$ is no longer the right factor by itself.

If the whole gate voltage is taken to drop across the insulator, the field in it at the source is $11 \ \text{V} / 100 \ \text{nm} = 1.1$ MV/cm, well below a rough breakdown field of 10 MV/cm. Tunnelling through it can be estimated from the semiclassical exponent of a triangular barrier of height $B$ in a field $F$, with electron mass $m$ in the insulator:

$$
\frac{2}{\hbar} \int_0^{B/(eF)} \sqrt{2 m (B - e F y)} \, dy = \frac{4 \sqrt{2 m} \, B^{3/2}}{3 \hbar e F} .
$$

For $B = 3$ eV and $m = 0.4$ electron masses, both rough, the tunnelling factor is about $10^{-89}$. The assumption of no gate current is safe as far as this mechanism goes; leakage through defects is not covered.

### The model beside a real device

A mobility near 10 cm²/Vs, a film some tens of nanometres thick and an insulator near 100 nm are ordinary for amorphous indium gallium zinc oxide transistors, while the critical field was chosen only to make its effect visible. Leaving that illustration aside, the largest of the corrections sized above, for the values chosen here, comes from a mobility that depends on the density: with $\gamma = 0.2$ the pinch-off current drops by 9 %, though $S$ is untouched. Contacts lower it by 1.2 or 2.4 %, depending on which contact is the source. On thick glass, heating raises it by about 4 % in the rough disc estimate (on an oxidised silicon wafer, which conducts heat over a hundred times better, the effect is negligible), and channel shortening raises it by one or two per cent at 15 V. A drift of the threshold matters as much: at fixed gate voltage, a shift of $+0.5$ V changes the pinch-off current by the factor $(9.5/10)^2 = 0.90$. A mobility extracted from a single pinch-off current of such a ring, with the factor $2\pi / \ln (r_o / r_i)$ and an assumed threshold, therefore inherits errors of this size from the transport model, the contacts and the threshold, while using the mean circumference would add a further 4 % from geometry alone. An extraction from the slope of $\sqrt{I}$ against the gate voltage weighs these errors differently; a constant threshold shift, for instance, drops out of it for the ideal square law. If the mobility rises with the overdrive as $U^{\gamma}$, the current goes as $U^{2+\gamma}$; the slope then returns $(2+\gamma)/2$ times the source mobility, and the shift of $+0.5$ V leaves a residual factor $(9.5/10)^{\gamma} = 0.99$ for $\gamma = 0.2$. The computed values are collected in the numerical output that follows.

## Calculated quantities

```
inner, outer radius: 20, 40 um
insulator, film thickness: 100, 30 nm
relative permittivity insulator, film: 3.9, 10.0
mobility: 10 cm2/Vs; temperature: 300 K
threshold, overdrive: 1, 10 V
gate capacitance: 0.03453 uF/cm2
ln(r_out/r_in): 0.69315
geometry factor 2pi/ln: 9.0647
equivalent width: 181.29 um
mean-circumference excess: 3.97 %
  its narrow-ring estimate: 3.70 %
triode current at 5 V: 117.38 uA
  finite-element current: 117.42 uA
pinch-off current: 156.51 uA
  same in atomic units: 2.3629e-02 a.u.
triode V at 30 um, outer drain: 2.508 V
triode V at 30 um, inner drain: 1.701 V
FAILURE CASE, critical field 1 V/um, drain 5 V
  outer drain: 93.86 uA
  inner drain: 91.98 uA
  straight law with replaced W/L: 93.91 uA
NEGLECTED EFFECTS
mobility exponent 0.2: pinch-off current -9.09 %
lateral screening length: 87.7 nm
pinched zone at 15 V, outer drain: 307 nm
pinched zone at 15 V, inner drain: 278 nm
current rise outer drain, log formula: 1.12 %
current rise outer drain, full solution: 1.13 %
current rise inner drain, log formula: 2.03 %
current rise inner drain, full solution: 2.02 %
contact resistance times width: 10 ohm cm
contact resistance inner, outer: 796, 398 ohm
channel resistance at small VD: 31947 ohm
contact loss at small VD: 3.60 %
contact loss saturated, outer drain: 2.42 %
contact loss saturated, inner drain: 1.23 %
power at 15 V: 2.35 mW
glass conductivity: 1 W/mK; heating: 14.7 K
mobility rise, activation 0.02 eV: 3.7 %
thermal energy: 0.02585 eV; film mass: 0.34 m_e
electron density at source: 2.155e+12 1/cm2
Fermi level above band edge: -0.0058 eV
diffusion/drift, classical: 0.52 %
diffusion/drift, degenerate: 0.60 %
gate field: 1.10 MV/cm; breakdown ~10 MV/cm
in-plane field at inner source: 0.00361 MV/cm
tunnel barrier: 3 eV; insulator mass: 0.4 m_e
log10 of tunnelling factor: -89
```
